\section*{Bend Resistance of a Fourfold-Symmetric Ballistic Cross}

\section*{Problem}

Four identical leads, numbered 1, 2, 3, 4 in cyclic order, meet at a junction. Leads 1 and 3 are opposite each other, as are 2 and 4. The junction is unchanged by a rotation through $90^\circ$, transport through it is phase-coherent, and there is no magnetic field. Each lead carries $N$ open modes per spin and valley, and $g$ is the spin-valley degeneracy. Let $T_F$ be the transmission, summed over modes, into the opposite lead, and $T_S$ the transmission into one side lead.

A small current $I$ enters at lead 1 and leaves at lead 2. Leads 3 and 4 are voltage probes. The bend resistance is
\begin{equation}
R_B=\frac{V_4-V_3}{I}.
\end{equation}

\begin{enumerate}
\item[(a)] Find $R_B$ from Büttiker's equations and determine when it is negative.
\item[(b)] Show that a negative $R_B$ does not conflict with positive dissipation.
\item[(c)] Find $R_B$ for a square junction with sharp corners and many modes, using straight rays.
\item[(d)] A cross in a (001) silicon quantum well has $g=4$, in-plane mass $0.19\,m_e$, electron density $4\times10^{11}\ \mathrm{cm^{-2}}$ and hard walls 130 nm apart. Solving the Schrödinger equation at the Fermi energy gives $T_F=1.8448$ and $T_S=1.0338$. Find the four potentials for $I=1$ nA, and $R_B$. Judge how far the result depends on the idealizations.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The bend resistance}

\textbf{Büttiker's equations.} Raise the electrochemical potential of reservoir $j$ by $\delta\mu_j=-eV_j$. Each mode then carries an extra particle flux $g\,\delta\mu_j/h$ towards the junction, because the velocity cancels against the one-dimensional density of states. Multiplying by the charge $-e$ gives an electric current $(ge^2/h)V_j$ per mode. Counting current into the junction as positive, and subtracting what is reflected into lead $i$ or arrives there from other leads, we have
\begin{equation}
I_i=\frac{ge^2}{h}\Big[(N-R)V_i-\sum_{j\ne i}T_{ij}V_j\Big],
\end{equation}
where $T_{ij}$ is the transmission from $j$ to $i$ and $R$ is the reflection summed over modes.

Rotation symmetry leaves three transmissions: straight on, to the right and to the left. Zero-field reciprocity, $T_{ij}=T_{ji}$, equates the last two, since reversing a right turn gives a left turn. Flux conservation then reads
\begin{equation}
N=R+T_F+2T_S,\qquad\text{so}\qquad N-R=T_F+2T_S .
\end{equation}

\textbf{Form of the potentials.} We take $T_S>0$. If $T_S=0$, no current can pass from lead 1 to lead 2 and the measurement is undefined. With $T_S>0$ all leads are connected, and the potentials are unique up to a common constant, as part (b) shows. We choose that constant so that the mean potential is zero.

Exchange the labels $1\leftrightarrow2$ and $3\leftrightarrow4$. Opposite leads remain opposite and neighbours remain neighbours, so the equations keep their form. The currents $(I,-I,0,0)$ change sign, and hence so must the potentials:
\begin{equation}
(V_1,V_2,V_3,V_4)=(a,-a,-b,b).
\end{equation}

\textbf{Elimination.} Lead 1 has neighbours 2 and 4 and faces lead 3. Its equation is
\begin{align}
\frac{hI}{ge^2}&=(T_F+2T_S)a-T_S(-a)-T_F(-b)-T_Sb\nonumber\\
&=(T_F+3T_S)a+(T_F-T_S)b. \label{lead1}
\end{align}
Lead 4 has neighbours 1 and 3, faces lead 2 and draws no current:
\begin{align}
0&=(T_F+2T_S)b-T_Sa-T_F(-a)-T_S(-b)\nonumber\\
&=(T_F+3T_S)b+(T_F-T_S)a. \label{lead4}
\end{align}
The equations of leads 2 and 3 are the negatives of these two. From \eqref{lead4},
\begin{equation}
b=-\frac{T_F-T_S}{T_F+3T_S}\,a. \label{ba}
\end{equation}
Inserting this in \eqref{lead1} and factoring the difference of squares gives
\begin{align}
\frac{hI}{ge^2}&=\frac{(T_F+3T_S)^2-(T_F-T_S)^2}{T_F+3T_S}\,a\nonumber\\
&=\frac{(4T_S)(2T_F+2T_S)}{T_F+3T_S}\,a
=\frac{8T_S(T_F+T_S)}{T_F+3T_S}\,a. \label{a}
\end{align}
Since $V_4-V_3=2b$, equations \eqref{ba} and \eqref{a} yield
\begin{equation}
\boxed{R_B=\frac{h}{ge^2}\,\frac{T_S-T_F}{4T_S(T_S+T_F)}}\, . \label{RB}
\end{equation}
The denominator is positive. Therefore $R_B<0$ if and only if $T_F>T_S$. The comparison is with one side arm, not with the two together.

\textbf{Meaning of the sign.} A probe that draws no current takes the transmission-weighted mean of the other potentials. Probe 3 faces the source, lead 1, and probe 4 faces the drain, lead 2. When straight transmission is the stronger, probe 3 is tied more closely to the high potential and probe 4 to the low one, so $V_4<V_3$. If $T_F=T_S$, each probe weighs source and drain equally and $R_B=0$. If $T_F=0$, then $R_B=h/(4ge^2T_S)$, which is positive.

\textbf{Finite temperature.} In linear response each transmission is replaced by its average over energy with weight $-\partial f/\partial E$, where $f$ is the Fermi function. The algebra is unchanged. The averages go into \eqref{RB}; one does not average $R_B$ itself.

\subsection*{(b) Dissipation}

Use $N-R_{ii}=\sum_{j\ne i}T_{ij}$ and $T_{ij}=T_{ji}$. The power supplied is
\begin{align}
\sum_iV_iI_i&=\frac{ge^2}{h}\sum_i\sum_{j\ne i}T_{ij}(V_i^2-V_iV_j)\nonumber\\
&=\frac{ge^2}{2h}\sum_i\sum_{j\ne i}T_{ij}(V_i-V_j)^2\ge0 .
\end{align}
The second line follows by averaging the first with its copy in which $i$ and $j$ are exchanged. For $T_S>0$ the sum vanishes only if all potentials are equal. Two solutions with the same currents have a difference that carries no current, so they differ by a constant. This is the uniqueness used in part (a).

Here the power is $I(V_1-V_2)$, because the probes draw no current. From \eqref{a},
\begin{equation}
R_{2t}=\frac{V_1-V_2}{I}=\frac{2a}{I}
=\frac{h}{ge^2}\,\frac{T_F+3T_S}{4T_S(T_F+T_S)}>0. \label{R2}
\end{equation}
The negative sign belongs to a voltage between leads that carry no net current, so it implies no negative power. Dividing \eqref{RB} by \eqref{R2} gives
\begin{equation}
\frac{R_B}{R_{2t}}=\frac{T_S-T_F}{T_F+3T_S},
\end{equation}
which lies above $-1$ and does not exceed $1/3$.

\subsection*{(c) Many modes and straight rays}

In a hard-wall lead of width $W$, mode $n$ corresponds to rays at angles $\pm\theta_n$ to the axis, with $\sin\theta_n=n\pi/(k_FW)$. These sines are equally spaced. For many modes the injected rays are therefore uniform in $\sin\theta$ and, neglecting interference, uniform across the lead.

A ray crossing the square shifts sideways by $W|\tan\theta|$. The fraction of entry points from which it still reaches the opposite lead is $1-|\tan\theta|$ for $|\theta|<\pi/4$, and zero otherwise. Hence
\begin{align}
\frac{T_F}{N}&=\frac12\int_{-\pi/4}^{\pi/4}(1-|\tan\theta|)\cos\theta\,d\theta\nonumber\\
&=\int_0^{\pi/4}(\cos\theta-\sin\theta)\,d\theta=\sqrt2-1 .
\end{align}
The square is empty, so no ray turns back. The rest divides equally between the side leads:
\begin{equation}
\frac{T_S}{N}=\frac{1-(\sqrt2-1)}2=1-\frac1{\sqrt2}.
\end{equation}
Thus $T_F/N=0.414$ and $T_S/N=0.293$. Their sum is $1/\sqrt2$, and
\begin{align}
R_B&=\frac{h}{ge^2N}\,\frac{2-3/\sqrt2}{4(1-1/\sqrt2)/\sqrt2}
=\frac{h}{ge^2N}\,\frac{2\sqrt2-3}{2\sqrt2(\sqrt2-1)}\nonumber\\
&=-\frac{h}{ge^2N}\,\frac{\sqrt2-1}{2\sqrt2}
=-\frac{h}{ge^2}\,\frac{2-\sqrt2}{4N}.
\end{align}
The second step multiplies numerator and denominator by $\sqrt2$; the third uses $3-2\sqrt2=(\sqrt2-1)^2$. The sharp cross has a negative bend resistance in this limit even though more electrons turn than go straight.

\subsection*{(d) The silicon cross}

\textbf{Modes.} A two-dimensional gas with degeneracy $g$ has $k_F=\sqrt{4\pi n_s/g}$, where $n_s$ is the density. This gives $k_F=0.1121\ \mathrm{nm^{-1}}$ and $E_F=\hbar^2k_F^2/2m=2.52$ meV. Since $k_FW/\pi=4.64$, there are $N=4$ open modes.

\textbf{Origin of the transmissions.} On each side of the central square, write $\psi=\sum_nc_n\varphi_n$ with $\varphi_n(y)=\sqrt{2/W}\sin(n\pi y/W)$, and let $k_n^2=k_F^2-(n\pi/W)^2$. The part of the interior wave that equals $\varphi_n$ on the side $x=0$ and vanishes on the other three is
\begin{equation}
\varphi_n(y)\,\frac{\sin k_n(W-x)}{\sin k_nW}.
\end{equation}
Adding such parts for all four sides and projecting the outward derivatives onto the $\varphi_m$ defines a matrix $\Lambda$ acting on the vector $c$ of all side amplitudes. In the leads, $c$ is the sum of incoming amplitudes $\alpha$ and outgoing amplitudes $\beta$. The outward derivative there is $iK(\beta-\alpha)=iK(c-2\alpha)$, with $K$ the diagonal matrix of the $k_n$. Continuity requires
\begin{equation}
(\Lambda-iK)c=-2iK\alpha .
\end{equation}
Solving this numerically gives $\beta=c-\alpha$, and summing $(k_m/k_n)|\beta_m|^2$ over open modes gives the stated values. The stated values use 80 functions per side. With 40 instead, $R_B$ changes by $0.7\ \Omega$; with 640 it changes by $0.5\ \Omega$ and the transmissions by at most $0.0004$, so their last digit is not converged.

\textbf{Resistance.} The unit is $h/(4e^2)=6453.2\ \Omega$. Equations \eqref{RB} and \eqref{R2} give
\begin{align}
R_B&=6453.2\ \Omega\times\frac{1.0338-1.8448}{4(1.0338)(2.8786)}=-440\ \Omega,\\
R_{2t}&=6453.2\ \Omega\times\frac{1.8448+3(1.0338)}{4(1.0338)(2.8786)}=2680\ \Omega .
\end{align}
For 1 nA, $a=R_{2t}I/2=1.34\ \mu\mathrm V$ and $b=R_BI/2=-0.220\ \mu\mathrm V$, so
\begin{equation}
(V_1,V_2,V_3,V_4)=(1.34,\,-1.34,\,0.220,\,-0.220)\ \mu\mathrm V .
\end{equation}
Here $T_F$ is smaller than $2T_S=2.068$, yet $R_B$ is negative: one side arm sets the criterion.

The ray formula with $N=4$ gives $-236\ \Omega$. The waves have $T_F-T_S=0.203N$, against $0.121N$ for rays. This difference sets the numerator of \eqref{RB}; the denominator is also about a tenth smaller for the waves. Few-mode crosses therefore need the wave calculation.

\textbf{Reversing the sign.} The formula predicts a positive $R_B$ if enough straight-going electrons are diverted sideways to make $T_S$ exceed $T_F$. Place a hard diamond at the centre, with its corners pointing along the arms, so that its faces turn axial rays through $90^\circ$. We use a lattice Green-function calculation with spacing 3.25 nm, at the same width and Fermi energy. The diamond is made by removing the sites with $|x|+|y|<d$, measured from the centre. The wave vanishes on the outermost removed sites, so for $d>0$ the half diagonal of the diamond is one spacing less than $d$. Refining the spacing to 1.08 nm, with the diamond's size fixed, lowers the two positive resistances in the table by about 14 and $3\ \Omega$, respectively; halving it again to 0.54 nm lowers them by a further $4\ \Omega$ and by less than $1\ \Omega$. The results at 3.25 nm are:
\begin{center}
\begin{tabular}{cccc}
$d$ (nm) & $T_F$ & $T_S$ & $R_B$ ($\Omega$)\\
0 & 1.840 & 1.036 & $-436$\\
19.5 & 0.705 & 1.442 & $+384$\\
45.5 & 0.145 & 1.748 & $+781$
\end{tabular}
\end{center}

\textbf{Comparison with real devices.} The density and mass are rough typical values for Si/SiGe wells, as is a mobility of $3\times10^5\ \mathrm{cm^2/Vs}$. The latter gives a mean free path of about $2.2\ \mu\mathrm m$, some 17 times the width. Of the idealizations tested here, the sharp corners matter most. On the same lattice, at fixed width and Fermi energy, corner radii of 32.5 and 65 nm change $R_B$ from $-436$ to $-595$ and $-867\ \Omega$. For the larger radius $T_S$ falls to 0.785 while $T_F$ rises only to 1.930, so the loss of side transmission does most of the work. With a lattice spacing of 1.08 nm the two rounded-corner values become $-591$ and $-845\ \Omega$, and for the larger radius $T_F$ and $T_S$ move to 1.977 and 0.805. The staircase boundary converges unevenly: spacings of 1.63 and 0.81 nm give $-852$ and $-853\ \Omega$ for that radius, so this value is uncertain by about $10\ \Omega$. A measured value could thus differ from the sharp-cross result by about a factor of two through corner shape alone.

The width and density must also be known well. For the sharp cross, a width of 137 nm at the same density gives $-856\ \Omega$, and a density 10\% higher at the same width gives $-814\ \Omega$. Both changes bring $k_FW/\pi$ to about 4.9, just below the opening of a fifth mode at 5. The magnitude peaks near 4.9, is down to about $0.64\ \mathrm{k}\Omega$ at 4.995, and drops sharply across the opening, to about $0.2\ \mathrm{k}\Omega$ at $k_FW/\pi=5.05$.

Temperature, valley splitting and disorder have smaller effects in the cases tried. Thermal averaging at 1 K gives $-461\ \Omega$, and an assumed valley splitting of 0.1 meV, with no mixing between valleys, gives $-443\ \Omega$; both values use 40 functions per side and are good to about $1\ \Omega$. For disorder, random site energies were added to the lattice in the square and in one width of each arm. Their strength was set by the golden rule to match the scattering time $m\mu/e=32$ ps, where $\mu$ is the mobility. Ten samples gave a mean of $-462\ \Omega$ and a standard deviation of $50\ \Omega$; another 39 samples gave $-434$ and $66\ \Omega$. The mean is thus not distinguishable from the clean value of $-436\ \Omega$, and the sample-to-sample spread is some 50 to $70\ \Omega$. This disorder is short-ranged, whereas remote charges scatter mainly through small angles, so the spread is only a guide. Soft confinement and valley mixing at the walls are left out.
